# Yang's bound on the pair density matrix: limits and scaling

## 1. Conventions

Take $N$ fermions in $M$ single-particle states, both even, with $2\le N\le M$. Put $n=N/2$ and $\Omega=M/2$. On ordered index pairs define

$$\rho_2(ij,kl)=\langle c_k^\dagger c_l^\dagger c_jc_i\rangle,\qquad \operatorname{tr}\rho_2=N(N-1).$$

This matrix is Hermitian and positive semidefinite on the space of antisymmetric arrays $\phi_{ij}$, of dimension $M(M-1)/2$. Call its largest eigenvalue $\lambda$.

For $\sum_{ij}|\phi_{ij}|^2=1$,

$$\phi^\dagger\rho_2\phi=2\langle B^\dagger B\rangle,\qquad B^\dagger=\frac1{\sqrt2}\sum_{ij}\phi_{ij}c_i^\dagger c_j^\dagger .$$

By the normal form of antisymmetric matrices, a unitary change of basis groups the states into $\Omega$ levels, each with two partners $(a,\bar a)$, such that

$$B^\dagger=\sum_{a=1}^{\Omega}g_ab_a^\dagger,\qquad b_a^\dagger=c_a^\dagger c_{\bar a}^\dagger,\qquad g_a\ge0,\qquad \sum_ag_a^2=1 .$$

Three reference cases follow.

- A Slater determinant has $\rho_2=\delta_{ik}\delta_{jl}-\delta_{il}\delta_{jk}$ on its occupied states, so $\lambda=2$.
- As a maximum of linear functions of the state, $\lambda$ is convex under mixing. Hence $\lambda>2$ rules out a mixture of determinants.
- A pure state with $N=2$ has $\rho_2$ equal to twice the projector on its wave function, so $\lambda=2$.

## 2. The bound

By convexity it suffices to treat pure states. Expand the state in occupation configurations $C$ with amplitudes $\psi_C$. A level is empty, singly occupied or full. The $b_a^\dagger$ commute with all creation operators, so phases can be chosen to give $b_a^\dagger|D\rangle=|D+a\rangle$ when level $a$ is empty in $D$. Then

$$\langle B^\dagger B\rangle=\sum_D\Big|\sum_{a\ \text{empty in}\ D}g_a\psi_{D+a}\Big|^2,$$

where $D$ runs over configurations of $N-2$ particles. Define

$$K_C=\sum_{a\ \text{full in}\ C}g_a^2,\qquad x=\sum_C|\psi_C|^2K_C .$$

Apply the Cauchy–Schwarz inequality to the inner sum in two ways.

**First way.** Split each term as $1\cdot(g_a\psi_{D+a})$. The $N-2$ particles occupy at least $n-1$ levels, so the sum has at most $\Omega-n+1$ terms:

$$\langle B^\dagger B\rangle\le(\Omega-n+1)\,x. \tag{1}$$

**Second way.** Split it as $g_a\cdot\psi_{D+a}$. The empty levels carry $\sum g_a^2\le1-K_D$, and $K_{C-a}=K_C-g_a^2$. A configuration with $p\le n$ full levels therefore collects a weight of at most $p(1-K_C)+K_C\le n-(n-1)K_C$:

$$\langle B^\dagger B\rangle\le n-(n-1)\,x. \tag{2}$$

Multiply (1) by $n-1$ and (2) by $\Omega-n+1$, then add. The unknown $x$ cancels, leaving $\Omega\langle B^\dagger B\rangle\le n(\Omega-n+1)$. This holds for each $\phi$, which gives Yang's bound:

$$\boxed{\lambda\le\lambda_{\max}=\frac{N(M-N+2)}{M}\le N.} \tag{3}$$

## 3. The state that reaches it

Consider a state with no singly occupied level. Removing two particles from different levels leaves two unpaired ones, which identify the removed pair. Each such pair is thus an eigenvector of $\rho_2$, with eigenvalue $2\langle\hat n_i\hat n_j\rangle\le2$, where $\hat n_i=c_i^\dagger c_i$. The remaining eigenvalues are those of $2P$, with $P_{ab}=\langle b_a^\dagger b_b\rangle$.

Now take $(S^\dagger)^n|0\rangle$ with $S^\dagger=\sum_ab_a^\dagger$, for $M\ge4$. This is the number-projected pair state with equal amplitudes: an equal superposition of the $\binom{\Omega}{n}$ ways to fill $n$ levels. Counting configurations gives

$$P_{aa}=\frac n\Omega,\qquad P_{ab}=\frac{\binom{\Omega-2}{n-1}}{\binom{\Omega}{n}}=\frac{n(\Omega-n)}{\Omega(\Omega-1)}\quad(a\ne b).$$

The uniform vector has the eigenvalue $2[P_{aa}+(\Omega-1)P_{ab}]=\lambda_{\max}$, so (3) is reached. The other eigenvalues, $2(P_{aa}-P_{ab})$ and $2\langle\hat n_i\hat n_j\rangle$, coincide:

$$\lambda'=\frac{2N(N-2)}{M(M-2)}. \tag{4}$$

Their multiplicity is $M(M-1)/2-1$, and together with $\lambda_{\max}$ they sum to $N(N-1)$.

## 4. Dimensional analysis

The elements of $\rho_2$ are pure numbers, and (3) contains no energy, length or mass. Its two parameters can be taken as the size $M$ and the filling $f=N/M$.

Multiplying a Hamiltonian and $k_BT$ by a common factor leaves the ground state and the thermal state unchanged. Energies therefore enter $\lambda$ through ratios. Three are treated below:

- gap over half bandwidth, $\gamma$;
- orbital splitting over pair coupling, $d$;
- excitation energy over $k_BT$, $z$.

## 5. Limits in particle number and size

**Few particles, $N\ll M$.** Rewrite (3) as

$$\lambda_{\max}=N\Big(1-\frac{N-2}{M}\Big).$$

The leading term is $N$. The bracket is the fraction of levels left empty by the other $n-1$ pairs, so the correction is Pauli blocking.

**Few holes, $h=M-N\ll M$.** Here

$$\lambda_{\max}=h+2-\frac{h(h+2)}{M}.$$

The full shell, $h=0$, returns the determinant value 2.

**Particle–hole crossover.** The bound is symmetric under $N\to M+2-N$. The leading terms $N$ and $h+2$ meet at $N=M/2+1$, the top of the parabola. For odd $M/2$ this $N$ is even and $\lambda_{\max}=(M+2)^2/(4M)$. For even $M/2$ the largest value is $M/4+1$, at $N=M/2$ and $N=M/2+2$.

**Small and large $M$ at fixed $N$.** The excess over a determinant is

$$\lambda_{\max}-2=(N-2)\Big(1-\frac NM\Big). \tag{5}$$

It vanishes at $M=N$, reaches half its limit at $M=2N$, and tends to $N-2$. A positive excess needs $N\ge4$ and $M\ge N+2$. The smallest even system with $\lambda>2$ is therefore $M=6$, $N=4$.

**Large $M$ at fixed $0<f<1$.** From (3) and (4),

$$\lambda_{\max}=Mf(1-f)+2f,\qquad \lambda'=2f^2-\frac{4f(1-f)}{M}+O(M^{-2}).$$

One eigenvalue grows with the size while the others stay bounded. Define off-diagonal long-range order by a nonzero limit of $\lambda/N$; that limit is at most $1-f$. The extensive term of $\lambda_{\max}$ equals $fh$, so it exceeds the finite-size term $2f$ when $h>2$.

## 6. Unequal amplitudes: a BCS state in a flat density of states

Take $\prod_a(u_a+v_ab_a^\dagger)|0\rangle$ with real, nonnegative amplitudes and

$$v_a^2=1-u_a^2=\frac12\Big(1-\frac{\xi_a}{\sqrt{\xi_a^2+\Delta^2}}\Big).$$

The gap $\Delta$ is a free parameter. The energies $\xi_a$ are evenly and symmetrically spread over $[-W,W]$ with spacing $s=4W/M$, so $\langle N\rangle=M/2$.

The matrix $\rho_2$ is a weighted sum over sectors of even $N$, and $\lambda_{\max}$ is concave in $N$. The bound thus holds with $\langle N\rangle$ in place of $N$: $\lambda\le M/4+1$.

In this state $P_{ab}=u_av_a\,u_bv_b+\delta_{ab}v_a^4$, a rank-one matrix plus a diagonal with entries between 0 and 1. Weyl's inequality gives

$$2\sum_au_a^2v_a^2\le\lambda\le2\sum_au_a^2v_a^2+2. \tag{6}$$

Let $M\to\infty$ at fixed $\gamma=\Delta/W$. The sum becomes an integral:

$$\frac{\lambda}{\lambda_{\max}}\to\frac1W\int_{-W}^{W}\frac{\Delta^2\,d\xi}{2(\xi^2+\Delta^2)}=\gamma\arctan\frac1\gamma .$$

- **Large $\gamma$.** The ratio is $1-1/(3\gamma^2)+O(\gamma^{-4})$. The amplitudes become equal and the bound is approached.
- **Small $\gamma$.** The ratio is $\pi\gamma/2-\gamma^2+O(\gamma^4)$. To leading order $\lambda=\pi\Delta/(2s)$, which counts the levels within an energy of order $\Delta$ and is independent of $W$ at fixed $s$.
- **Crossover.** The ratio is one half at $\gamma=$ 0.429.

The term $\pi\Delta/(2s)$ equals the width 2 of the interval (6) at $\Delta=4s/\pi$. The small-$\gamma$ form of $\lambda$ therefore has the range $s\ll\Delta\ll W$.

## 7. The six-state shell

Model the $t_{1u}$ shell of C$_{60}$ as three real orbitals $a=1,2,3$, with spin up and spin down as partners, so that $M=6$. Assume

$$H=\varepsilon\,(\hat n_3+\hat n_{\bar3})-G\,S^\dagger S ,$$

with an assumed coupling $G=$ 20 meV and a variable splitting $\varepsilon$. All energies and temperatures below belong to this model.

For equal $g_a$, $S^\dagger S=\Omega B^\dagger B$. At $\varepsilon=0$ the state of Section 3 is therefore a ground state, with energy $E_0=-GM\lambda_{\max}/4$.

| $N$ | $\operatorname{tr}\rho_2$ | $\lambda_{\max}$ | $\lambda'$ (14-fold) | $\lambda_{\max}/N$ | $E_0$ (meV) |
|---|---|---|---|---|---|
| 2 | 2 | 2 | 0 | 1 | −60 |
| 4 | 12 | 2.67 | 0.667 | 0.667 | −80 |

For $N=2$ each pure state reaches the bound, a determinant included. For $N=4$ the bound is $8/3$, and the excess (5) is $2/3$. This case lies on two crossovers of Section 5: it has $N=M/2+1$ and $h=2$.

### Splitting, at $N=4$ and $T=0$

Let $|a\rangle$ be the state with orbital $a$ empty and the other two full. Among these three states $S^\dagger S$ has diagonal elements 2 and off-diagonal elements 1. With $d=\varepsilon/G$, in the basis $|3\rangle$, $(|1\rangle+|2\rangle)/\sqrt2$,

$$H=G\begin{pmatrix}-2&-\sqrt2\\-\sqrt2&2d-3\end{pmatrix},\qquad E_0=G\Big[d-\frac52-\frac12\sqrt{(2d-1)^2+8}\Big].$$

The other 13 states of the shell are $(|1\rangle-|2\rangle)/\sqrt2$ and 12 states with two singly occupied orbitals. Five lie at $2\varepsilon-G$ and eight at $\varepsilon-G$, all above $E_0$.

The ground state is $\sum_ay_a|a\rangle$ with $y_1=y_2=\sqrt{w/2}$, $y_3=\sqrt{1-w}$ and

$$w=\frac12\Big[1-\frac{2d-1}{\sqrt{(2d-1)^2+8}}\Big]. \tag{7}$$

It has $P_{aa}=1-y_a^2$ and $P_{ab}=y_ay_b$. The vector $(1,-1,0)$ gives the eigenvalue $2(1-w)\le2$ of $\rho_2$. On the vectors $(1,1,0)/\sqrt2$ and $(0,0,1)$,

$$P=\begin{pmatrix}1&\sqrt{w(1-w)}\\\sqrt{w(1-w)}&w\end{pmatrix}.$$

Twice its upper eigenvalue is at least 2, and so is the largest eigenvalue of $\rho_2$:

$$\lambda=1+w+\sqrt{(1-w)(1+3w)}. \tag{8}$$

**Small splitting.** Equation (7) gives $w=\frac23-\frac{8}{27}d+O(d^2)$. Equation (8) has its maximum at $w=2/3$, with second derivative $-4$. Hence

$$\lambda=\frac83-2\Big(\frac{8d}{27}\Big)^2+O(d^3).$$

**Orbital 3 far above, $d\gg1$.** Here $w\simeq1/(2d^2)$ and $\lambda=2+2w+O(w^2)$, so

$$\lambda=2+\frac1{d^2}+O(d^{-3}).$$

**Orbital 3 far below, $-d\gg1$.** Here $1-w\simeq1/(2d^2)$ and $\lambda=2+2\sqrt{1-w}+O(1-w)$, so

$$\lambda=2+\frac{\sqrt2}{|d|}+O(d^{-2}).$$

The two powers differ because the diagonal of the $2\times2$ matrix $P$ tends to $(1,0)$ in the first case and to $(1,1)$ in the second. Its off-diagonal element, of order $1/|d|$, acts in second order in the first case and in first order in the degenerate one.

| $d$ | $\varepsilon$ (meV) | $\lambda$ from (8) | Limiting form |
|---|---|---|---|
| 0.2 | 4 | 2.6592 | 2.6596 |
| 10 | 200 | 2.0108 | 2.0100 |
| −10 | −200 | 2.1291 | 2.1414 |

**Crossovers.** Half the excess is lost at $\lambda=7/3$. Solving (8) and inverting (7),

$$w=\frac{7\mp\sqrt{21}}{12},\qquad d=\frac12+\frac{1-2w}{\sqrt{2w(1-w)}} .$$

The roots are $d=$ 1.55 and $d=$ −3.09, that is $\varepsilon=$ 31.1 meV and −61.8 meV. Lowering the orbital takes a larger $|\varepsilon|$ than raising it to remove half the excess.

### Temperature, at $\varepsilon=0$

Use the canonical ensemble at fixed $N$. For $N=4$, the spectrum found above has one state at $-4G$ and 14 at $-G$. For $N=2$, $S^\dagger S$ has rank one, giving one state at $-3G$ and 14 at zero. In both cases the excitation energy is $3G=$ 60 meV. Put $z=3G/(k_BT)$.

The thermal state is the ground-state projector with weight $r$ plus the uniform mixture of all 15 states with weight $1-r$, where

$$r=\frac{e^z-1}{e^z+14}.$$

The uniform mixture has $\rho_2$ equal to $N(N-1)/15$ times the identity, so it shifts all eigenvalues alike. Since $15\lambda_{\max}-N(N-1)=28$ for both fillings,

$$\lambda(T)=r\lambda_{\max}+(1-r)\frac{N(N-1)}{15}=\lambda_{\max}-\frac{28}{e^z+14}. \tag{9}$$

**Low temperature, $e^z\gg14$.** The correction is activated:

$$\lambda=\lambda_{\max}-28e^{-z}+O(e^{-2z}).$$

**High temperature, $z\ll1$.** The limit is approached as $1/T$:

$$\lambda=\frac{N(N-1)}{15}+\frac{28}{15^2}\,z+O(z^2).$$

**Crossover.** The eigenvalue lies midway between its limits at $r=1/2$, or $e^z=16$. This gives $k_BT=3G/\ln16$, or $T=$ 251 K. The factor $\ln16$ comes from the 14-fold degeneracy of the excited level.

| $T$ (K) | $z$ | $\lambda$ for $N=2$ | $\lambda$ for $N=4$ |
|---|---|---|---|
| 100 | 6.96 | 1.97 | 2.64 |
| 300 | 2.32 | 0.842 | 1.51 |

For $N=2$, equation (9) gives $\lambda<2$ at each $T>0$. For $N=4$ it gives $\lambda>2$ when $e^z>28$. Below $T=3G/(k_B\ln28)=$ 209 K, the four-electron thermal state of the model therefore cannot be written as a mixture of Slater determinants.